**Numerical tests of the ideal gel point of silicic acid**

For Si(OH)$_4$ with four equally reactive groups and no rings in finite molecules, the weight-average number of Si per molecule is $X=(1+p)/(1-3p)$, where $p$ is the reacted fraction of all hydroxyl groups, and a gel exists for $p>1/3$. The program asserts that random pairing of explicit groups reproduces $X$, the numbers of small molecules and the gel fraction; at $p=0.40$ the pairing gives 0.5441 against 0.5415 from the formula. It asserts that sums over the size distribution agree with the closed formulas, and that the integrated rate equations, stopped at $X=10^6$, give the gel point $p=1/3$ and the reduced gel time $1/8$ within $10^{-5}$. When each bridge multiplies the reactivity of a Si's remaining groups by $r$, the gel point moves to 0.446 for $r=0.3$ and 0.112 for $r=3$; event-by-event simulations agree with the computed $X$ below the gel point in both cases. Networks built from explicit four-rings and cubic cages bracket the predicted gel points 0.5714 and 0.7857. For a hot phosphoric acid bath with rough typical inputs, the free energy per bridge needed to reach $p=1/3$ is about −0.20 eV, with 1 mol/L as the standard state of every species, water included. For one free group on an end Si of a four-Si chain, the ratio of ring closure to joining is of the order of 300. The program also asserts the end density of a sampled three-bond chain and a mass balance that includes released water.

## Check in Python

```python
# Result under test: Si(OH)4 with four equally reactive groups and no rings in
# finite molecules gels when the reacted fraction p of all OH groups is 1/3.
# X = weight-average number of Si per molecule = (1+p)/(1-3p) below the gel point.
# s = probability that a group leads to no infinite branch; gel fraction = 1-s^4.
# r = factor on the reactivity of a Si's remaining groups per bridge it carries.
# Preformed units: m Si per unit, k open groups per Si, then random joining.
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.special import gammaln

rng = np.random.default_rng(12345)
random.seed(2468)


def weight_average(p):
    return (1 + p) / (1 - 3 * p)


def finite_probability(p):
    return 1.0 if p <= 1 / 3 else (-1 + np.sqrt(4 / p - 3)) / 2


def log_number(n, p):
    return (np.log(4) + gammaln(3 * n + 1) - gammaln(n + 1) - gammaln(2 * n + 3)
            + (n - 1) * np.log(p) + (2 * n + 2) * np.log(1 - p))


def molecule_sizes(n_si, left, right):
    graph = coo_matrix((np.ones(len(left), dtype=np.int32), (left, right)),
                       shape=(n_si, n_si))
    labels = connected_components(graph, directed=False)[1]
    return np.bincount(labels).astype(float)


def random_network(n_units, m, inner_bonds, k, q):
    """Pair a fraction q of the open groups at random; return sizes, conversion."""
    n_si = n_units * m
    groups = rng.permutation(n_si * k)
    n_bonds = int(round(q * len(groups) / 2))
    si = groups[:2 * n_bonds] // k
    left, right = [si[:n_bonds]], [si[n_bonds:]]
    base = np.arange(n_units) * m
    for a, b in inner_bonds:
        left.append(base + a)
        right.append(base + b)
    left, right = np.concatenate(left), np.concatenate(right)
    return molecule_sizes(n_si, left, right), 2 * len(left) / (4 * n_si)


# --- Random pairing of explicit groups against the ideal formulas
n_si = 1_000_000
p_low = 0.20
sizes, _ = random_network(n_si, 1, [], 4, p_low)
x_sim = np.sum(sizes**2) / n_si
assert abs(x_sim / weight_average(p_low) - 1) < 0.03   # sampling noise
for n in range(1, 6):
    counted = np.sum(sizes == n) / n_si
    assert abs(counted / np.exp(log_number(n, p_low)) - 1) < 0.05
sizes, _ = random_network(400_000, 1, [], 4, 0.30)
largest_030 = sizes.max() / 400_000
assert largest_030 < 0.01
p_high = 0.40
sizes, _ = random_network(400_000, 1, [], 4, p_high)
largest_040 = sizes.max() / 400_000
gel_040 = 1 - finite_probability(p_high)**4
assert abs(largest_040 - gel_040) < 0.01

# --- Explicit sums over the size distribution
n = np.arange(1, 3001, dtype=float)
dist = np.exp(log_number(n, 0.25))
assert abs(dist.sum() - (1 - 2 * 0.25)) < 1e-9
assert abs((n * dist).sum() - 1) < 1e-9
x_sum = (n**2 * dist).sum()
assert abs(x_sum - weight_average(0.25)) < 1e-7
sol_sum = (n * np.exp(log_number(n, 0.45))).sum()
assert abs(sol_sum - finite_probability(0.45)**4) < 1e-9
tail_slope = (log_number(20000., 1 / 3) - log_number(10000., 1 / 3)) / np.log(2)
assert abs(tail_slope + 2.5) < 1e-3


# --- Second moments of Si types (0 to 4 bridges) from the reaction kinetics
def kinetic_gel(r, p_check):
    """Return gel conversion, reduced gel time, and X at p_check below the gel."""
    i = np.arange(5)
    activity = (4 - i) * float(r)**i
    change = np.zeros((5, 5))
    for j in range(4):
        change[j, j], change[j, j + 1] = -1, 1

    def rhs(t, y):
        a, moment = y[:5], y[5:].reshape(5, 5)
        wa = activity * a
        total = wa.sum()
        shift = wa @ change
        joined = moment @ activity + shift
        cross = (moment * activity) @ change
        own = change.T @ (wa[:, None] * change)
        d_moment = total * (cross + cross.T + own) + np.outer(joined, joined)
        return np.concatenate([total * shift, d_moment.ravel()])

    def diverged(t, y):
        return y[5:].sum() - 1e6
    diverged.terminal = True

    def at_check(t, y):
        return i @ y[:5] / 4 - p_check

    y0 = np.zeros(30)
    y0[0] = y0[5] = 1
    run = solve_ivp(rhs, (0, 1000), y0, method="DOP853", rtol=1e-9, atol=1e-11,
                    events=[diverged, at_check])
    assert len(run.t_events[0]) == 1, "molecule size did not diverge"
    p_gel = i @ run.y_events[0][0][:5] / 4
    assert p_check < p_gel, "comparison point must lie below the gel point"
    assert len(run.t_events[1]) == 1
    return p_gel, run.t_events[0][0], run.y_events[1][0][5:].sum()


p_equal, t_equal, x_equal = kinetic_gel(1.0, p_low)
assert abs(p_equal - 1 / 3) < 1e-5      # stopped at X = 1e6, not at infinity
assert abs(t_equal - 1 / 8) < 1e-5
assert abs(x_equal - weight_average(p_low)) < 1e-5
r_slow, r_fast = 0.3, 3.0
p_early = 0.05                          # fast case gels early, so compare early
p_slow, _, x_slow = kinetic_gel(r_slow, p_low)
p_fast, _, x_fast = kinetic_gel(r_fast, p_early)
assert p_slow > 1 / 3 > p_fast


# --- Event-by-event simulation with unequal reactivity
def simulate_unequal(r, p, count):
    bridges = [0] * count
    activity = [(4 - j) * r**j for j in range(5)]
    accept = [value / max(activity) for value in activity]

    def pick():
        while True:
            site = int(random.random() * count)
            if random.random() < accept[bridges[site]]:
                return site
    left, right = [], []
    while len(left) < round(2 * count * p):
        a, b = pick(), pick()
        if a != b:
            bridges[a] += 1
            bridges[b] += 1
            left.append(a)
            right.append(b)
    found = molecule_sizes(count, np.array(left), np.array(right))
    return np.sum(found**2) / count


x_slow_sim = simulate_unequal(r_slow, p_low, 200_000)
assert abs(x_slow_sim / x_slow - 1) < 0.03             # sampling noise
x_fast_sim = simulate_unequal(r_fast, p_early, 1_000_000)
assert abs(x_fast_sim / x_fast - 1) < 0.03             # sampling noise


# --- Preformed rings and cages, with all their bonds built explicitly
def preformed_gel_point(m, k):
    return (4 - k + k / (m * k - 1)) / 4


ring_bonds = [(j, (j + 1) % 4) for j in range(4)]
cube_bonds = [(j, j ^ bit) for j in range(8) for bit in (1, 2, 4) if j < j ^ bit]
for m, k, bonds in ((4, 2, ring_bonds), (8, 1, cube_bonds)):
    units = 100_000
    predicted = preformed_gel_point(m, k)
    found, _ = random_network(units, m, bonds, k, 0.05)
    x_units = m * (1 + 0.05) / (1 - (m * k - 1) * 0.05)
    assert abs(np.sum(found**2) / (units * m) / x_units - 1) < 0.03
    below, p_below = random_network(units, m, bonds, k, 0.10)
    above, p_above = random_network(units, m, bonds, k, 0.20)
    assert p_below < predicted < p_above
    assert below.max() / (units * m) < 0.01
    assert above.max() / (units * m) > 0.10
p_ring, p_cage = preformed_gel_point(4, 2), preformed_gel_point(8, 1)

# --- Hot phosphoric acid bath, rough typical inputs
temperature = 433.0          # K
silicon_ppm = 100.0          # by weight
density = 1.6                # g/cm3
water_fraction = 0.15        # by weight
si_spacing = 0.31            # nm, neighbouring Si across one bridge
si_molar = silicon_ppm * 1e-6 * density * 1000 / 28.09
water_molar = water_fraction * density * 1000 / 18.02
per_nm3 = const.N_A * 1e-24  # converts mol/L to 1/nm3
si_density = si_molar * per_nm3
mean_distance = si_density**(-1 / 3)
oh_molar = 4 * si_molar
p_c = 1 / 3
k_needed = p_c / (2 * (1 - p_c)**2) * water_molar / oh_molar
kt = const.k * temperature / const.e
free_energy = -kt * np.log(k_needed)


def imbalance(bridge):
    free = oh_molar - 2 * bridge
    return k_needed * free**2 - bridge * (water_molar + bridge)


bridge_eq = brentq(imbalance, 0, oh_molar / 2, xtol=1e-14)
p_equilibrium = 2 * bridge_eq / oh_molar
assert abs(p_equilibrium - p_c) < 1e-3   # includes water released by the reaction

# A freely jointed three-bond chain has constant end density inside one bond length
steps = rng.normal(size=(300_000, 3, 3))
steps /= np.linalg.norm(steps, axis=2, keepdims=True)
end_distance = np.linalg.norm(steps.sum(axis=1), axis=1)
end_density = 1 / (8 * np.pi * si_spacing**3)
for radius in (0.7, 1.0):
    expected = end_density * 4 * np.pi / 3 * (radius * si_spacing)**3
    assert abs(np.mean(end_distance < radius) - expected) < 0.004
ring_ratio = 3 * end_density / (4 * si_density)
crossover_molar = 3 * end_density / 4 / per_nm3
assert ring_ratio > 10

print("IDEAL MODEL")
print(f"gel point from kinetics, r=1: p = {p_equal:.6f}")
print(f"reduced gel time: {t_equal:.6f}")
print(f"X at p=0.20, formula: {weight_average(p_low):.4f} Si")
print(f"X at p=0.20, random pairing: {x_sim:.3f} Si")
print(f"X at p=0.25, explicit sum: {x_sum:.4f} Si")
print(f"X at p=0.32, formula: {weight_average(0.32):.2f} Si")
print(f"largest molecule at p=0.30: {largest_030:.5f} of all Si")
print(f"gel fraction at p=0.40, formula: {gel_040:.4f}")
print(f"gel fraction at p=0.40, pairing: {largest_040:.4f}")
print(f"sol fraction at p=0.45, explicit sum: {sol_sum:.4f}")
print(f"size exponent at p=1/3: {tail_slope:.4f}")
print("UNEQUAL REACTIVITY")
print(f"gel point for r={r_slow}: p = {p_slow:.4f}")
print(f"gel point for r={r_fast}: p = {p_fast:.4f}")
print(f"X at p=0.20, r={r_slow}, moments: {x_slow:.3f} Si")
print(f"X at p=0.20, r={r_slow}, simulation: {x_slow_sim:.3f} Si")
print(f"X at p=0.05, r={r_fast}, moments: {x_fast:.3f} Si")
print(f"X at p=0.05, r={r_fast}, simulation: {x_fast_sim:.3f} Si")
print(f"X at p=0.05, r=1, formula: {weight_average(p_early):.3f} Si")
print("PREFORMED UNITS")
print(f"gel point from four-rings: p = {p_ring:.4f}")
print(f"gel point from cubic cages: p = {p_cage:.4f}")
print("ETCH BATH (rough typical inputs)")
print(f"temperature: {temperature:.0f} K")
print(f"dissolved Si: {silicon_ppm:.0f} ppm by weight")
print(f"bath density: {density:.1f} g/cm3")
print(f"water fraction: {water_fraction:.2f} by weight")
print(f"Si-Si distance across a bridge: {si_spacing:.2f} nm")
print(f"Si concentration: {si_molar:.5f} mol/L")
print(f"OH groups on Si at start: {oh_molar:.5f} mol/L")
print(f"water concentration: {water_molar:.2f} mol/L")
print(f"Si number density: {si_density:.5f} 1/nm3")
print(f"cube root of volume per Si: {mean_distance:.2f} nm")
print(f"thermal energy kT: {kt:.4f} eV")
print(f"K needed for p=1/3: {k_needed:.1f}")
print(f"free energy per bridge needed, mol/L standard states: {free_energy:.3f} eV")
print(f"p with released water included: {p_equilibrium:.5f}")
print(f"own-end density, four-ring: {end_density:.3f} 1/nm3")
print(f"ring closure / joining ratio, end-Si group: {ring_ratio:.0f}")
print(f"Si concentration for ratio 1, end-Si group: {crossover_molar:.2f} mol/L")
print("OK")
```

It prints:

```
IDEAL MODEL
gel point from kinetics, r=1: p = 0.333333
reduced gel time: 0.125000
X at p=0.20, formula: 3.0000 Si
X at p=0.20, random pairing: 2.996 Si
X at p=0.25, explicit sum: 5.0000 Si
X at p=0.32, formula: 33.00 Si
largest molecule at p=0.30: 0.00065 of all Si
gel fraction at p=0.40, formula: 0.5415
gel fraction at p=0.40, pairing: 0.5441
sol fraction at p=0.45, explicit sum: 0.2589
size exponent at p=1/3: -2.4999
UNEQUAL REACTIVITY
gel point for r=0.3: p = 0.4460
gel point for r=3.0: p = 0.1123
X at p=0.20, r=0.3, moments: 2.087 Si
X at p=0.20, r=0.3, simulation: 2.086 Si
X at p=0.05, r=3.0, moments: 1.383 Si
X at p=0.05, r=3.0, simulation: 1.387 Si
X at p=0.05, r=1, formula: 1.235 Si
PREFORMED UNITS
gel point from four-rings: p = 0.5714
gel point from cubic cages: p = 0.7857
ETCH BATH (rough typical inputs)
temperature: 433 K
dissolved Si: 100 ppm by weight
bath density: 1.6 g/cm3
water fraction: 0.15 by weight
Si-Si distance across a bridge: 0.31 nm
Si concentration: 0.00570 mol/L
OH groups on Si at start: 0.02278 mol/L
water concentration: 13.32 mol/L
Si number density: 0.00343 1/nm3
cube root of volume per Si: 6.63 nm
thermal energy kT: 0.0373 eV
K needed for p=1/3: 219.2
free energy per bridge needed, mol/L standard states: -0.201 eV
p with released water included: 0.33329
own-end density, four-ring: 1.336 1/nm3
ring closure / joining ratio, end-Si group: 292
Si concentration for ratio 1, end-Si group: 1.66 mol/L
OK
```
